# Emitter bandgap narrowing from transistor gains at two temperatures: a program that tests the result

```python
"""
Result under test: for an npn transistor with gain
    beta(T) = (D_base N_E W_E)/(D_emitter N_B W_B) * exp(-Delta/kT)
and minority mobilities ~ T^(-m_base), T^(-m_emitter), two gains give
    Delta = k [ln(beta2/beta1) + (m_base-m_emitter) ln(T2/T1)] / (1/T1-1/T2),
and dropping the diffusivities makes the error -(m_base-m_emitter) k Tstar,
    Tstar = ln(T2/T1)/(1/T1-1/T2).
Delta: apparent gap narrowing of emitter relative to base (eV); N: doping
(cm^-3); W: neutral width (cm); D: minority diffusivity (cm^2/s).
The gains used for testing come from a finite-difference solution of the
diffusion equation, not from the closed formula. Minority densities come from
Fermi integrals; majority carriers obey Boltzmann statistics unless the effect
'statistics' is switched on.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve

q = const.e
k = const.k / const.e                       # eV/K
T1, T2 = 300.0, 400.0
BETA1, BETA2 = 80.0, 130.0                  # given gains
N_E, W_E, N_B = 1e20, 1e-5, 2e17
MU_B, MU_E = 700.0, 100.0                   # cm^2/Vs at 300 K, rough
# Assumed mobility exponents; the size and sign of the correction depend on
# them. At these dopings Klaassen's minority-carrier model gives about 1.0 and
# 1.4, which reverses the sign: narrowing near 38 meV instead of 86 meV.
M_B, M_E = 1.7, 0.5
MASS_C, MASS_V = 1.08, 1.0                  # density-of-states masses, rough
ACCEPTOR = 0.045                            # eV, rough
AUGER = 2.8e-31                             # cm^6/s, rough
TAU_B = 1e-7                                # s, rough
J_C = 10.0                                  # A/cm^2, collector current density
EPS = 11.7 * const.epsilon_0 / 100          # F/cm
ALL = frozenset(["statistics", "ionization", "auger", "base_recomb",
                 "depletion"])


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2, by quadrature."""
    top = np.sqrt(max(eta, 0.0) + 45.0)
    val = quad(lambda t: 2*t*t/(1 + np.exp(t*t - eta)), 0, top,
               epsabs=0, epsrel=1e-10, limit=200)[0]
    return val * 2/np.sqrt(np.pi)


def band_density(mass, T):
    return 2*(2*np.pi*mass*const.m_e*const.k*T/const.h**2)**1.5 * 1e-6


def base_gap(T):
    return 1.17 - 4.73e-4*T*T/(T + 636)


def base_holes(T, effects):
    """Hole density of the neutral base from charge neutrality."""
    if "ionization" not in effects:
        return N_B
    ratio = 4*np.exp(ACCEPTOR/(k*T))/band_density(MASS_V, T)
    return N_B*brentq(lambda f: f - 1/(1 + ratio*N_B*f), 0, 1, xtol=1e-14)


def minority(T, majority, dos_major, dos_minor, gap, bias, effects):
    """Minority density for quasi-Fermi levels split by the bias."""
    if "statistics" in effects:
        eta = brentq(lambda e: fermi_half(e) - majority/dos_major, -12, 12,
                     xtol=1e-12)
    else:
        eta = np.log(majority/dos_major)
    return dos_minor*fermi_half((bias - gap)/(k*T) - eta)


def edge_densities(T, narrowing, bias, effects):
    nc, nv = band_density(MASS_C, T), band_density(MASS_V, T)
    holes = minority(T, N_E, nc, nv, base_gap(T) - narrowing, bias, effects)
    electrons = minority(T, base_holes(T, effects), nv, nc, base_gap(T),
                         bias, effects)
    return holes, electrons


def apparent(T, narrowing, effects):
    """kT ln of the ratio of equilibrium np products, emitter to base."""
    holes, electrons = edge_densities(T, narrowing, 0.0, effects)
    return k*T*np.log(N_E*holes/(base_holes(T, effects)*electrons))


def slab_fluxes(D, tau, width, edge, cells):
    """Inflow and outflow for D c'' = c/tau, c(0)=edge, c(width)=0."""
    h = width/cells
    a = D/h**2
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -a
    bands[1] = 2*a + 1/tau
    bands[2, :-1] = -a
    rhs = np.zeros(cells - 1)
    rhs[0] = a*edge
    c = solve_banded((1, 1), bands, rhs)
    return D*(edge - c[0])/h + edge*h/(2*tau), D*c[-1]/h


def diffusivity(mu300, m, T):
    return k*T*mu300*(T/300.0)**(-m)


def depletion_depth(T, width):
    """Emitter-junction depth in the base at fixed collector current.

    Full-depletion approximation; electrons spilling over from the emitter
    make the real depth about 15 % smaller.
    """
    edge = J_C*width/(q*diffusivity(MU_B, M_B, T))
    barrier = k*T*np.log(N_E/edge)
    return np.sqrt(2*EPS*barrier/(q*N_B))


def gain(T, narrowing, width, m_b=M_B, m_e=M_E, effects=frozenset(),
         cells=200):
    holes, electrons = edge_densities(T, narrowing, 0.5, effects)
    w = width
    if "depletion" in effects:
        w = width - depletion_depth(T, width) + depletion_depth(T1, width)
    tau_e = 1/(AUGER*N_E**2) if "auger" in effects else np.inf
    tau_b = TAU_B if "base_recomb" in effects else np.inf
    hole_in, _ = slab_fluxes(diffusivity(MU_E, m_e, T), tau_e, W_E, holes,
                             cells)
    el_in, el_out = slab_fluxes(diffusivity(MU_B, m_b, T), tau_b, w,
                                electrons, cells)
    lost = el_in - el_out if "base_recomb" in effects else 0.0
    return el_out/(hole_in + lost)


def extract(b1, b2, Ta, Tb, dm):
    return k*(np.log(b2/b1) + dm*np.log(Tb/Ta))/(1/Ta - 1/Tb)


def device_extract(narrowing, width, dm, Ta=T1, Tb=T2, **kw):
    return extract(gain(Ta, narrowing, width, **kw),
                   gain(Tb, narrowing, width, **kw), Ta, Tb, dm)


# ---- answer of the exercise
dm = M_B - M_E
naive = extract(BETA1, BETA2, T1, T2, 0.0)
delta = extract(BETA1, BETA2, T1, T2, dm)
Tstar = np.log(T2/T1)/(1/T1 - 1/T2)
error = -dm*k*Tstar


def implied_width(narrowing):
    return MU_B/MU_E*N_E*W_E*np.exp(-narrowing/(k*T1))/(BETA1*N_B)


width, width_naive = implied_width(delta), implied_width(naive)
tol = 2e-6                                  # eV; minority tail and quadrature

# ---- the numerical device reproduces both absolute gains
g1, g2 = gain(T1, delta, width), gain(T2, delta, width)
assert abs(g1/BETA1 - 1) < 1e-5 and abs(g2/BETA2 - 1) < 1e-5
# the width implied by the naive value cannot reproduce the second gain
g2_naive = gain(T2, naive, width_naive)
assert abs(g2_naive/BETA2 - 1) > 0.1

# ---- extraction and its error, also for another narrowing
for x in (delta, 0.03):
    assert abs(device_extract(x, width, dm) - x) < tol
    assert abs(device_extract(x, width, 0.0) - x - error) < tol
# equal exponents: no error although both diffusivities vary
assert abs(device_extract(delta, width, 0.0, m_e=M_B) - delta) < tol
# one diffusivity held constant (exponent 1) isolates the other one's part
part_base = device_extract(delta, width, 0.0, m_e=1.0) - delta
part_emit = device_extract(delta, width, 0.0, m_b=1.0) - delta
assert abs(part_base + (M_B - 1)*k*Tstar) < tol
assert abs(part_emit + (1 - M_E)*k*Tstar) < tol
# a small interval does not remove the error
pair_errors = {Tb: device_extract(delta, width, 0.0, Tb=Tb) - delta
               for Tb in (301.0, 310.0, 350.0, 400.0)}
assert abs(pair_errors[301.0]/(-dm*k*300.5) - 1) < 1e-4
assert Tstar < np.sqrt(T1*T2)

# ---- finite emitter recombination: numerical inflow against x coth x
D_e1 = diffusivity(MU_E, M_E, T1)
tau_auger = 1/(AUGER*N_E**2)
L_e = np.sqrt(D_e1*tau_auger)
factor = slab_fluxes(D_e1, tau_auger, W_E, 1.0, 400)[0]*W_E/D_e1
assert abs(factor - (W_E/L_e)/np.tanh(W_E/L_e)) < 1e-6

# ---- neglected effects one at a time: shift of the extracted value
shift = {name: device_extract(delta, width, dm, effects=frozenset([name]))
         - delta for name in ("ionization", "auger", "base_recomb",
                              "depletion")}
assert shift["ionization"] < 0 < shift["depletion"]


# ---- the five effects in ALL together, fitted to the same two gains
# (rigid gap shift taken as independent of temperature; the finite electron
# velocity at the collector is left out)
def fit(cells):
    def residual(u):
        w = 1e-5*np.exp(u[1])
        return [np.log(gain(T, u[0], w, effects=ALL, cells=cells)/b)
                for T, b in ((T1, BETA1), (T2, BETA2))]
    u = fsolve(residual, [0.125, 0.1], xtol=1e-10, epsfcn=1e-8)
    assert max(abs(r) for r in residual(u)) < 1e-7
    return u[0], 1e-5*np.exp(u[1])


rigid, width_full = fit(200)
rigid_coarse, _ = fit(100)
app1, app2 = apparent(T1, rigid, ALL), apparent(T2, rigid, ALL)
assert abs(rigid - rigid_coarse) < 1e-5

# ---- temperature-dependent narrowing: two gains give the chord intercept
stat = frozenset(["statistics"])
s1, s2 = apparent(T1, rigid, stat), apparent(T2, rigid, stat)
chord = (T2*s1 - T1*s2)/(T2 - T1)
from_gains = device_extract(rigid, width, dm, effects=stat)
assert abs(from_gains - chord) < tol
assert from_gains < s1
# degeneracy term written with the reduced Fermi level of the emitter
nc1 = band_density(MASS_C, T1)
eta1 = brentq(lambda e: fermi_half(e) - N_E/nc1, -12, 12)
assert abs(s1 - (rigid - k*T1*(eta1 - np.log(N_E/nc1)))) < 1e-4

# ---- sensitivities
gain_noise = np.hypot(extract(BETA1*1.01, BETA2, T1, T2, dm) - delta,
                      extract(BETA1, BETA2*1.01, T1, T2, dm) - delta)
exponent_noise = extract(BETA1, BETA2, T1, T2, dm + 0.3) - delta


def show(label, value, unit, fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature 1", T1, "K", ".0f")
show("temperature 2", T2, "K", ".0f")
show("given gain at 300 K", BETA1, "", ".0f")
show("given gain at 400 K", BETA2, "", ".0f")
show("emitter doping", N_E, "cm^-3", ".1e")
show("emitter width", W_E*1e7, "nm", ".0f")
show("base doping", N_B, "cm^-3", ".1e")
show("electron mobility in base, 300 K", MU_B, "cm2/Vs", ".0f")
show("hole mobility in emitter, 300 K", MU_E, "cm2/Vs", ".0f")
show("mobility exponent, base", M_B, "", ".1f")
show("mobility exponent, emitter", M_E, "", ".1f")
for T in (T1, T2):
    show(f"D base at {T:.0f} K", diffusivity(MU_B, M_B, T), "cm2/s")
    show(f"D emitter at {T:.0f} K", diffusivity(MU_E, M_E, T), "cm2/s")
show("kT at 300 K", 1e3*k*T1, "meV")
show("ln(beta2/beta1)", np.log(BETA2/BETA1), "", ".4f")
show("ln(T2/T1)", np.log(T2/T1), "", ".4f")
show("k/(1/T1-1/T2)", 1e3*k/(1/T1 - 1/T2), "meV")
show("Tstar", Tstar, "K", ".1f")
show("geometric mean temperature", np.sqrt(T1*T2), "K", ".1f")
show("k Tstar", 1e3*k*Tstar, "meV")
show("naive narrowing", 1e3*naive, "meV", ".1f")
show("corrected narrowing", 1e3*delta, "meV", ".1f")
show("error, naive minus corrected", 1e3*error, "meV", ".1f")
show("relative error", 100*error/delta, "%", ".0f")
show("part from base diffusivity", 1e3*part_base, "meV", ".1f")
show("part from emitter diffusivity", 1e3*part_emit, "meV", ".1f")
for Tb, e in pair_errors.items():
    show(f"error for pair 300 K and {Tb:.0f} K", 1e3*e, "meV", ".1f")
show("base width implied by naive value", width_naive*1e7, "nm", ".0f")
show("base width implied by corrected value", width*1e7, "nm", ".0f")
show("400 K gain predicted from naive value", g2_naive, "", ".0f")
show("shift for 1 % random error in each gain", 1e3*gain_noise, "meV", ".1f")
show("shift for +0.3 in exponent difference", 1e3*exponent_noise, "meV", ".1f")
show("hole diffusion length in emitter, 300 K", L_e*1e7, "nm", ".0f")
show("base-current factor from Auger, 300 K", factor, "", ".3f")
for T in (T1, T2):
    show(f"ionized base fraction at {T:.0f} K", base_holes(T, ALL)/N_B, "",
         ".3f")
    show(f"depletion depth in base at {T:.0f} K",
         1e7*depletion_depth(T, width), "nm", ".1f")
for name, s in shift.items():
    show(f"shift of extracted value, {name}", 1e3*s, "meV", ".1f")
show("shift from degeneracy, against 300 K value", 1e3*(from_gains - s1),
     "meV", ".1f")
show("full fit: rigid gap shift", 1e3*rigid, "meV", ".1f")
show("full fit: apparent narrowing at 300 K", 1e3*app1, "meV", ".1f")
show("full fit: apparent narrowing at 400 K", 1e3*app2, "meV", ".1f")
show("full fit: base width at 300 K", width_full*1e7, "nm", ".0f")
show("full fit: shift on mesh doubling", 1e3*abs(rigid - rigid_coarse),
     "meV", ".1e")
print("done: every assertion held")
```

Running it gives:

```
temperature 1: 300 K
temperature 2: 400 K
given gain at 300 K: 80
given gain at 400 K: 130
emitter doping: 1.0e+20 cm^-3
emitter width: 100 nm
base doping: 2.0e+17 cm^-3
electron mobility in base, 300 K: 700 cm2/Vs
hole mobility in emitter, 300 K: 100 cm2/Vs
mobility exponent, base: 1.7
mobility exponent, emitter: 0.5
D base at 300 K: 18.10 cm2/s
D emitter at 300 K: 2.59 cm2/s
D base at 400 K: 14.80 cm2/s
D emitter at 400 K: 2.99 cm2/s
kT at 300 K: 25.85 meV
ln(beta2/beta1): 0.4855
ln(T2/T1): 0.2877
k/(1/T1-1/T2): 103.41 meV
Tstar: 345.2 K
geometric mean temperature: 346.4 K
k Tstar: 29.75 meV
naive narrowing: 50.2 meV
corrected narrowing: 85.9 meV
error, naive minus corrected: -35.7 meV
relative error: -42 %
part from base diffusivity: -20.8 meV
part from emitter diffusivity: -14.9 meV
error for pair 300 K and 301 K: -31.1 meV
error for pair 300 K and 310 K: -31.5 meV
error for pair 300 K and 350 K: -33.5 meV
error for pair 300 K and 400 K: -35.7 meV
base width implied by naive value: 627 nm
base width implied by corrected value: 158 nm
400 K gain predicted from naive value: 92
shift for 1 % random error in each gain: 1.5 meV
shift for +0.3 in exponent difference: 8.9 meV
hole diffusion length in emitter, 300 K: 304 nm
base-current factor from Auger, 300 K: 1.036
ionized base fraction at 300 K: 0.864
depletion depth in base at 300 K: 49.1 nm
ionized base fraction at 400 K: 0.933
depletion depth in base at 400 K: 56.3 nm
shift of extracted value, ionization: -8.0 meV
shift of extracted value, auger: 0.5 meV
shift of extracted value, base_recomb: -0.6 meV
shift of extracted value, depletion: 4.8 meV
shift from degeneracy, against 300 K value: -11.2 meV
full fit: rigid gap shift: 128.7 meV
full fit: apparent narrowing at 300 K: 97.8 meV
full fit: apparent narrowing at 400 K: 101.5 meV
full fit: base width at 300 K: 111 nm
full fit: shift on mesh doubling: 2.2e-05 meV
done: every assertion held
```
